# Crossing of the Gamma and L subbands in a GaAs film

## Problem

A GaAs film of thickness $d$ has the normal $z=[001]$. Its walls are infinitely high, so the envelope function of an electron vanishes at $z=0$ and $z=d$. The conduction band has a minimum at $\Gamma$ and, higher by the bulk offset $\Delta=0.29$ eV, four equivalent minima at the L points. All minima are taken as parabolic. The $\Gamma$ valley is isotropic with mass $m_\Gamma=0.067\,m_0$, where $m_0$ is the free-electron mass. Each L valley is an ellipsoid whose long axis lies along one of the $\langle111\rangle$ directions, with longitudinal mass $m_l=1.9\,m_0$ and transverse mass $m_t=0.075\,m_0$. These are model parameters typical of GaAs.

Energies are measured from the bulk $\Gamma$ minimum. The offset $\Delta$ keeps its bulk value in the film, each valley is treated by itself, and strain and charge are left out.

1. At what thickness do the lowest $\Gamma$ subband and the lowest L subband have the same edge? Is there more than one such thickness, and which subband is lower on each side?
2. How does the answer change for (110) and (111) films?
3. Is one of these two subbands the lowest of the film at the crossing, if the X valleys are admitted?
4. Does the crossing survive if the $\Gamma$ valley is not parabolic?

## A first estimate by scaling

The walls force a half-wave into the film, so the wavenumber along $z$ is $\pi/d$ and the confinement energy is $\pi^2\hbar^2/(2md^2)$. It scales as $1/(md^2)$. The $\Gamma$ mass is small, so the $\Gamma$ edge rises quickly as the film is thinned. If the L electrons are regarded as so heavy that their edge stays at $\Delta$, the edges meet when the $\Gamma$ confinement energy equals the offset:

$$
\frac{\pi^2\hbar^2}{2m_\Gamma d_0^2}=\Delta
\quad\Longrightarrow\quad
d_0=\frac{\pi\hbar}{\sqrt{2m_\Gamma\Delta}} .
$$

With $\pi^2\hbar^2/(2m_0)=0.37603$ eV nm² and $m_0/m_\Gamma=14.9254$,

$$
d_0=\sqrt{\frac{0.37603\times14.9254}{0.29}}\ \text{nm}=4.40\ \text{nm}.
$$

The L edge in fact rises too, so the film must be made thinner than $d_0$ before $\Gamma$ catches up. The estimate is therefore an upper limit within this model. How far it lies above the true value depends on the L mass that governs motion along $z$.

## Exact solution

### The L valley seen from the film normal

Let $\mathbf n$ be the unit vector along the axis of an L valley, and let $\mathbf K$ be the wavevector measured from its minimum. The component along $\mathbf n$ carries the mass $m_l$ and the rest carries $m_t$:

$$
E-\Delta=\frac{\hbar^2}{2}\left[\frac{(\mathbf K\cdot\mathbf n)^2}{m_l}+\frac{K^2-(\mathbf K\cdot\mathbf n)^2}{m_t}\right]
=\frac{\hbar^2}{2}\,\mathbf K^{T}W\mathbf K .
$$

Collecting the terms in $(\mathbf K\cdot\mathbf n)^2$ gives the inverse mass tensor

$$
W=\frac{1}{m_t}\,I+\beta\,\mathbf n\mathbf n^{T},\qquad
\beta=\frac1{m_l}-\frac1{m_t}.
$$

Every $\langle111\rangle$ axis has $n_z^2=1/3$, so all four valleys share the element

$$
W_{zz}=\frac1{m_t}+\frac13\left(\frac1{m_l}-\frac1{m_t}\right)=\frac{1}{3m_l}+\frac{2}{3m_t}.
$$

The axis is tilted against the normal, so $W$ also has elements that couple $z$ to the in-plane directions. Their effect must be worked out before $1/W_{zz}$ can be called the confinement mass.

### Removing the linear term

Write $\mathbf K=(\mathbf k,K_z)$ with the in-plane part $\mathbf k$, which is conserved because the film is uniform in its plane. Let $\mathbf w=(W_{zx},W_{zy})$, let $W_\parallel$ be the in-plane $2\times2$ block, and put $b=\mathbf w\cdot\mathbf k$. In the film $K_z$ becomes the operator $\hat p=-i\,d/dz$, and

$$
H=\Delta+\frac{\hbar^2}{2}\left[W_{zz}\hat p^{\,2}+2b\,\hat p+\mathbf k^{T}W_\parallel\mathbf k\right].
$$

The linear term is removed by a phase factor. Set $\psi(z)=e^{-iqz}\chi(z)$ with a real constant $q$. Differentiation gives $\hat p\,\psi=e^{-iqz}(\hat p-q)\chi$, so the operator acting on $\chi$ contains

$$
W_{zz}(\hat p-q)^2+2b(\hat p-q)
=W_{zz}\hat p^{\,2}+2(b-W_{zz}q)\hat p+W_{zz}q^2-2bq .
$$

The choice $q=b/W_{zz}$ cancels the term in $\hat p$. The constant becomes $b^2/W_{zz}-2b^2/W_{zz}=-b^2/W_{zz}$. The phase factor has modulus one, so $\chi$ vanishes at the walls exactly when $\psi$ does. Hence $\chi\propto\sin(n\pi z/d)$ with $n=1,2,\dots$, and

$$
E_n(\mathbf k)=\Delta+\frac{\pi^2\hbar^2n^2}{2d^2}W_{zz}
+\frac{\hbar^2}{2}\left[\mathbf k^{T}W_\parallel\mathbf k-\frac{(\mathbf w\cdot\mathbf k)^2}{W_{zz}}\right].
$$

The last bracket is the value of $\mathbf K^TW\mathbf K$ at $\mathbf K=(\mathbf k,-q)$, since $W_{zz}q^2-2bq=-b^2/W_{zz}$. Both masses are positive, so $W$ is positive definite and the bracket is positive for every $\mathbf k\neq0$. The subband edge therefore lies at $\mathbf k=0$, and the confinement mass is

$$
m_{zL}=\frac1{W_{zz}},\qquad
\frac{1}{m_{zL}}=\frac1{3m_l}+\frac2{3m_t}.
$$

In units of $1/m_0$ this is $1/(3\times1.9)+2/(3\times0.075)=0.1754+8.8889=9.0643$, or $m_{zL}=0.1103\,m_0$. The light transverse mass dominates, although the valley has a very heavy axis.

### The in-plane masses

The same formula gives the motion in the plane. Take the valley with $\mathbf n=(1,1,1)/\sqrt3$ and the in-plane directions $u=[110]$ and $v=[1\bar10]$. Then $n_u=\sqrt{2/3}$, $n_v=0$ and $n_z=1/\sqrt3$, so

$$
W_{uu}=\frac1{m_t}+\frac{2\beta}{3},\qquad
W_{zu}=\frac{\sqrt2\,\beta}{3},\qquad
W_{vv}=\frac1{m_t},\qquad W_{zv}=W_{uv}=0 .
$$

Along $v$ the mass is $m_t$. Along $u$ the inverse mass is $(W_{uu}W_{zz}-W_{zu}^2)/W_{zz}$. Its numerator is

$$
\left(\frac1{m_t}+\frac{2\beta}3\right)\left(\frac1{m_t}+\frac{\beta}3\right)-\frac{2\beta^2}{9}
=\frac1{m_t}\left(\frac1{m_t}+\beta\right)=\frac1{m_tm_l},
$$

and the denominator is $W_{zz}=(2m_l+m_t)/(3m_lm_t)$. The quotient is $3/(2m_l+m_t)$, so the mass along $u$ is $(2m_l+m_t)/3=1.292\,m_0$.

This checks the treatment of the linear term. At $k=0.50$ nm⁻¹ the formula gives energy shifts of $0.0074$ eV along $u$ and $0.1270$ eV along $v$. Finite-difference diagonalization of $H$, with the linear term kept, agrees with both to within $2\times10^{-5}$ eV.

### The crossing

The two lowest edges are

$$
E_\Gamma=\frac{\pi^2\hbar^2}{2m_\Gamma d^2},\qquad
E_L=\Delta+\frac{\pi^2\hbar^2}{2m_{zL}d^2},
$$

and their difference is

$$
E_\Gamma-E_L=\frac{\pi^2\hbar^2}{2d^2}\left(\frac1{m_\Gamma}-\frac1{m_{zL}}\right)-\Delta .
$$

Since $m_\Gamma<m_{zL}$, the bracket is positive. The difference then falls steadily from $+\infty$ at $d\to0$ to $-\Delta$ at $d\to\infty$, so it vanishes at one thickness and no other. The L subband is lower in thinner films and the $\Gamma$ subband in thicker ones. Setting the difference to zero gives

$$
d_c=\pi\hbar\sqrt{\frac{1/m_\Gamma-1/m_{zL}}{2\Delta}} .
$$

If $m_{zL}$ were smaller than $m_\Gamma$, the bracket would be negative and there would be no crossing. For the film in question,

$$
d_c=\sqrt{\frac{0.37603\times(14.9254-9.0643)}{0.29}}\ \text{nm}
=2.76\ \text{nm}=2.76\times10^{-9}\ \text{m}.
$$

The $\Gamma$ and L ground subbands thus cross near 2.8 nm. Diagonalization on both sides confirms the order: at 2.5 nm the edges are $E_\Gamma=0.898$ eV and $E_L=0.835$ eV, while at 3.0 nm they are $0.624$ eV and $0.669$ eV.

The energy at the crossing follows by inserting $d_c$ into $E_\Gamma$:

$$
E_c=\Delta\,\frac{1/m_\Gamma}{1/m_\Gamma-1/m_{zL}}
=\Delta\,\frac{m_{zL}}{m_{zL}-m_\Gamma}=0.74\ \text{eV}=1.18\times10^{-19}\ \text{J}.
$$

It depends on the offset and the mass ratio alone. It is about two and a half times the offset, because the L edge has itself risen by $0.45$ eV.

### Sensitivity to the parameters

Because $d_c\propto\Delta^{-1/2}$, a small relative error in the offset enters $d_c$ with half its size. The $\Gamma$ mass and the transverse L mass enter through a difference of two comparable numbers and matter more. Differentiating $\ln d_c$ gives

$$
\frac{\partial\ln d_c}{\partial\ln m_\Gamma}=-\frac{14.9254}{2\times5.8610}=-1.27,
\qquad
\frac{\partial\ln d_c}{\partial\ln m_t}=+\frac{8.8889}{2\times5.8610}=+0.76 .
$$

For $m_l$ the corresponding number is $0.1754/(2\times5.8610)=0.015$. The longitudinal mass is thus almost irrelevant in a (001) film.

## Comparison of the estimate with the solution

Dividing the two thicknesses gives

$$
\frac{d_c}{d_0}=\sqrt{1-\frac{m_\Gamma}{m_{zL}}}
=\sqrt{1-\frac1{1.6466}}=0.627 .
$$

The estimate has the right dependence on $\hbar$ and $\Delta$, but it is 60% larger than the exact value. Its fault is the immobile L edge. At $d_0=4.40$ nm the $\Gamma$ edge has reached $0.29$ eV, but the L edge has risen by $0.29/1.6466=0.18$ eV and is still ahead by that amount.

The ratio also shows when the estimate is good, namely when $m_{zL}\gg m_\Gamma$. Among other film orientations, (111) provides such a case, while (110) lies in between. For a normal $\mathbf s$ the derivation is unchanged, with $W_{zz}$ replaced by

$$
\mathbf s^TW\mathbf s=\frac{c^2}{m_l}+\frac{1-c^2}{m_t},\qquad c=\mathbf s\cdot\mathbf n .
$$

The valleys are now no longer all equivalent, and the lowest L subband belongs to those with the largest $c^2$, which have the heaviest confinement mass.

- In a (110) film two valleys have $c^2=2/3$. Their mass is $0.2085\,m_0$ and the crossing lies at $3.62$ nm. The estimate is 21% too large.
- In a (111) film one valley has $c^2=1$. Its mass is the full $1.9\,m_0$ and the crossing lies at $4.32$ nm. The estimate is 2% too large.

The figure of 2.8 nm therefore belongs to the (001) film. Diagonalization reproduces all three crossings.

A different error arises if the mass tensor $M=W^{-1}$ is used and its element $M_{zz}=(m_l+2m_t)/3=0.683\,m_0$ is taken as the confinement mass. That would put the (001) crossing at $4.18$ nm. With the velocity $\mathbf v=\hbar W\mathbf K$ the kinetic energy is $\tfrac12\mathbf v^TM\mathbf v$, so $M_{zz}$ describes motion with zero in-plane velocity. The film conserves the in-plane wavevector instead, and at $\mathbf k=0$ the inertia is $1/W_{zz}$.

## Is either subband the lowest?

The X valleys lie higher in the bulk, here by $\Delta_X=0.48$ eV. The one whose long axis is along the film normal has the confinement mass $m_X=1.3\,m_0$ and hardly rises. At $d_c$ its edge is at

$$
0.48+\frac{0.37603}{1.3\times2.7568^2}=0.518\ \text{eV},
$$

well below the $0.74$ eV at which $\Gamma$ and L meet. The formula for $d_c$, with $\Delta_X$ and $m_X$ in place of $\Delta$ and $m_{zL}$, puts the $\Gamma$–X crossing at $3.33$ nm. As the film is thinned, $\Gamma$ is thus overtaken by X before it meets L.

With these parameters L is never the lowest of the three in the (001) film. The L edge lies below this X edge when

$$
d^2>\frac{0.37603\times(9.0643-1/1.3)}{0.48-0.29}\ \text{nm}^2=16.4\ \text{nm}^2,
$$

that is, for $d>4.05$ nm, whereas it lies below $\Gamma$ for $d<2.76$ nm. The two conditions exclude each other. This depends on the masses: with $m_t=0.11\,m_0$ the two limits become $3.29$ nm and $3.36$ nm, and L is lowest in the narrow window between them. With these parameters the $\Gamma$–L crossing of the (001) film is a crossing of two excited subbands, not a change of the film's ground subband.

The other two films behave differently. With a transverse X mass of $0.23\,m_0$, the lowest X edge at the $\Gamma$–L crossing is at $0.55$ eV in the (110) film and at $0.54$ eV in the (111) film. There $\Gamma$ and L meet lower, at $0.43$ eV and $0.30$ eV, so the ground subband does change from $\Gamma$ to L as the film is thinned through the crossing. In the (110) film L keeps this place only down to $2.10$ nm, below which X is lowest. In the (111) film the L valley concerned lies along the normal, at the same in-plane wavevector as $\Gamma$, so the valley mixing left out here can turn this crossing into an avoided one.

## Does the crossing survive a nonparabolic $\Gamma$ valley?

An energy of $0.74$ eV is far up the $\Gamma$ band. A common description of the flattening band is

$$
E(1+\alpha E)=\frac{\hbar^2k^2}{2m_\Gamma},
$$

with $\alpha=0.61$ eV⁻¹ as a typical value. At the crossing $\alpha E_c=0.45$, which is not small against one. Keep the hard-wall value $k=\pi/d$ for this band, and leave L parabolic. With $T=\pi^2\hbar^2/(2d^2)$, the crossing conditions are

$$
E=\Delta+\frac{T}{m_{zL}},\qquad E+\alpha E^2=\frac{T}{m_\Gamma}.
$$

The first gives $T=m_{zL}(E-\Delta)$. Inserting this in the second, with $r=m_{zL}/m_\Gamma$, yields

$$
\alpha E^2-(r-1)E+r\Delta=0 .
$$

Real solutions require

$$
\alpha\le\frac{(r-1)^2}{4r\Delta}=\frac{0.6466^2}{4\times1.6466\times0.29}\ \text{eV}^{-1}=0.22\ \text{eV}^{-1}.
$$

The roots are then positive, since their sum and product are, and $r(E-\Delta)=E+\alpha E^2>0$ shows that they belong to real thicknesses. Below the bound there are two crossings. As $\alpha\to0$ one tends to the parabolic result, while the other moves to infinite energy and zero thickness.

The typical $\alpha$ is almost three times the bound, so in this model the (001) film has no crossing. In (110) and (111) films the L confinement mass is larger, which raises the bound to $1.24$ and $22.8$ eV⁻¹. There the crossing found above survives and moves to $2.94$ and $3.96$ nm. The second crossing lies below $1$ nm in both films, at energies of about $3$ eV and $45$ eV, where the model no longer applies. The rest of this section concerns the (001) film. At $2.76$ nm the $\Gamma$ edge is at $0.55$ eV instead of $0.74$ eV. The separation $E_L-E_\Gamma$ is smallest where both edges change equally with $T$:

$$
\frac{1}{m_\Gamma(1+2\alpha E)}=\frac1{m_{zL}}
\quad\Longrightarrow\quad
E=\frac{r-1}{2\alpha}=0.53\ \text{eV}.
$$

This happens at $d=2.83$ nm, where L is still $0.19$ eV above $\Gamma$. The edges approach each other and separate again. A two-band matrix with the same dispersion, diagonalized on a grid of thicknesses, reproduces both the bound and the missing crossing.

This second model is not a prediction for a real film either. The missing crossing depends on keeping L parabolic. If L obeys the same law with its own nonparabolicity, the L edge is lowered: with $0.3$ eV⁻¹ there is still no crossing above $0.3$ nm, but with $0.46$ eV⁻¹ one reappears at $1.73$ nm and $1.11$ eV. Finite walls and valley mixing are absent from both models, and the effect of finite walls is large: with the same masses in the barrier and all barrier tops $4$ eV above the bulk $\Gamma$ minimum, the parabolic (001) crossing moves from $2.76$ to $1.64$ nm. What has been shown is that the crossing near 2.8 nm is a property of the parabolic hard-wall (001) film, and that it rests on using the parabolic $\Gamma$ band well beyond the energies where that form is justified. The numerical output below lists the main results.

## Computed results

```
Gamma mass: 0.067 m0
L longitudinal mass: 1.900 m0
L transverse mass: 0.075 m0
bulk L-Gamma offset: 0.290 eV
pi^2 hbar^2/(2 m0): 0.37603 eV nm^2
Gamma inverse mass: 14.9254 1/m0
L inverse confinement mass (001): 9.0643 1/m0
difference of inverse masses: 5.8610 1/m0
L confinement mass (001): 0.11032 m0
crossing thickness, formula: 2.7568 nm
crossing thickness, formula: 2.7568e-09 m
crossing thickness, diagonalization: 2.7568 nm
crossing energy above bulk Gamma: 0.7385 eV
crossing energy above bulk Gamma: 1.1832e-19 J
L confinement energy at crossing: 0.4485 eV
d = 2.0 nm: Gamma 1.4031 eV, L 1.1421 eV
d = 2.5 nm: Gamma 0.8980 eV, L 0.8354 eV
d = 3.0 nm: Gamma 0.6236 eV, L 0.6687 eV
d = 4.0 nm: Gamma 0.3508 eV, L 0.5030 eV
d = 6.0 nm: Gamma 0.1559 eV, L 0.3847 eV
L in-plane mass along [110]: 1.2917 m0
L in-plane mass along [1-10]: 0.0750 m0
in-plane test wavevector: 0.50 1/nm
L energy shift along [110]: 0.0074 eV
L energy shift along [1-10]: 0.1270 eV
wrong L mass (mass-tensor zz): 0.6833 m0
thickness from wrong mass: 4.1780 nm
(110) film: heaviest L mass 0.2085 m0, crossing 3.6243 nm
(111) film: heaviest L mass 1.9000 m0, crossing 4.3210 nm
X longitudinal mass: 1.30 m0
bulk X-Gamma offset: 0.48 eV
X subband edge at Gamma-L crossing: 0.5181 eV
Gamma-X crossing thickness: 3.3301 nm
mass ratio m_zL/m_G: 1.6466
largest alpha with a crossing: 0.2189 1/eV
typical Gamma alpha: 0.61 1/eV
nonparabolic Gamma edge at parabolic d_c: 0.5524 eV
smallest L-Gamma separation: 0.1859 eV
thickness of smallest separation: 2.83 nm
```
